# Electronic smearing temperature and the charge-density-wave transition: a one-mode comparison: a numerical check

```python
"""
Claim under test: the electronic temperature T_s that removes a static soft mode
is not the ordering temperature T_c; for short coherence length T_c << T_s and
the entropy that destroys order is mostly that of the ionic displacements.

Model (k_B = hbar = 1). Energies are divided by the half bandwidth W:
  x = g*u/W   displacement u times coupling g      t = temperature / W
  lam         g^2/(K W), K = bare stiffness        gap0 = 1/sinh(1/lam)
  n           cells moving rigidly in one block
  c           interblock stiffness, J = c*g^2/W per cell
Electrons: pairs of states +-eps, eps uniform in (0,1), mixed by x.
  The gap is local: it is set by the x of the same block alone. Itinerant
  electrons need not keep a gap when small blocks have random signs, so the
  split of the entropy holds for this local-gap model only.
Blocks: energy sum n*(f(x_b) + c*x_b^2/2) - n*c*(sum x_b)^2/(2*N_blocks).
The ordering criterion is n*c*<x^2> = t in the single-block distribution.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq
from scipy.special import entr, erf, erfc, expit

nodes, node_weights = np.polynomial.legendre.leggauss(120)
root_eps = 0.5 * (nodes + 1)
eps = root_eps**2
w_eps = node_weights * root_eps


def gap_zero(lam):
    return 1 / np.sinh(1 / lam)


def free_energy(x, t, lam):
    """Free energy per cell relative to x = 0, electrons at temperature t."""
    x = np.abs(np.atleast_1d(np.asarray(x, dtype=float)))
    if t == 0:
        safe = np.maximum(x, 1e-100)
        band = 0.5 * (np.sqrt(1 + x**2) - 1 + x**2 * np.arcsinh(1 / safe))
        return x**2 / (2 * lam) - band
    a = np.sqrt(eps**2 + x[:, None]**2) / (2 * t)
    b = eps / (2 * t)
    band = (np.logaddexp(a, -a) - np.logaddexp(b, -b)) @ w_eps
    return x**2 / (2 * lam) - 2 * t * band


def slope(x, t, lam):
    """Derivative of the free energy with respect to x."""
    e = np.sqrt(eps**2 + x[:, None]**2)
    return x * (1 / lam - (np.tanh(e / (2 * t)) / e) @ w_eps)


def curvature(t, lam):
    return 1 / lam - np.sum(w_eps * np.tanh(eps / (2 * t)) / eps)


def static_temperature(lam):
    g0 = gap_zero(lam)
    return brentq(lambda t: curvature(t, lam), 0.2 * g0, 2 * g0)


def gaussian_width(lam):
    g0 = gap_zero(lam)
    return brentq(lambda s: 1 / lam - np.sum(w_eps * erf(eps / s) / eps),
                  0.3 * g0, 5 * g0)


def block_distribution(t_ion, t_el, lam, n, c, m=0.0, points=1201):
    """Grid and probabilities of one block in the mean field of order m."""
    reach = m + np.sqrt(80 * t_ion / (n * c) + gap_zero(lam)**2 / (2 * c))
    x = np.linspace(-reach, reach, points)
    action = n * (free_energy(x, t_el, lam) + c * (x - m)**2 / 2) / t_ion
    p = np.exp(-(action - action.min()))
    return x, p / p.sum()


def mean_square(t_ion, t_el, lam, n, c):
    x, p = block_distribution(t_ion, t_el, lam, n, c)
    return p @ x**2


def ionic_temperature(lam, n, c):
    """Ordering temperature with electrons held at zero temperature."""
    unit = n * c * gap_zero(lam)**2
    return brentq(lambda t: n * c * mean_square(t, 0, lam, n, c) / t - 1,
                  0.1 * unit, 3 * unit)


def ordering_temperature(lam, n, c):
    t_s = static_temperature(lam)
    low = 0.1 * min(t_s, ionic_temperature(lam, n, c))
    return brentq(lambda t: n * c * mean_square(t, t, lam, n, c) / t - 1,
                  low, t_s)


def landau_derivatives(t, lam, n, c):
    """Derivatives of t_ion/(n<x^2>) - c in ionic and electronic temperature."""
    d = 1e-3 * t

    def a(t_i, t_e):
        return t_i / (n * mean_square(t_i, t_e, lam, n, c)) - c
    return ((a(t + d, t) - a(t - d, t)) / (2 * d),
            (a(t, t + d) - a(t, t - d)) / (2 * d))


def coherence_cells(lam):
    length = 2 / (np.pi**2 * gap_zero(lam))
    return length, max(1, int(round(length**3)))


# Worked example: round model parameters in Hartree atomic units
W, g, lam, c = 0.04, 0.05, 0.5, 0.5
mass_number = 100.0
mass = mass_number * const.atomic_mass / const.m_e
to_kelvin = const.physical_constants['hartree-kelvin relationship'][0]
K, J = g**2 / (lam * W), c * g**2 / W
gap0 = gap_zero(lam)
xi, n = coherence_cells(lam)
t_s = static_temperature(lam)
t_ion = ionic_temperature(lam, n, c)
t_c = ordering_temperature(lam, n, c)

# Electronic free energy and its slope against explicit diagonalization
mid = (np.arange(4000) + 0.5) / 4000


def pair_matrices(x):
    h = np.zeros((mid.size, 2, 2))
    h[:, 0, 0], h[:, 1, 1] = mid, -mid
    h[:, 0, 1] = h[:, 1, 0] = x
    return h


def explicit_free_energy(x, t):
    levels = np.linalg.eigvalsh(pair_matrices(x))
    return x**2 / (2 * lam) - t * np.logaddexp(0, -levels / t).sum(1).mean()


for x_try in (0.05, 0.2, 0.5):
    direct = explicit_free_energy(x_try, t_c) - explicit_free_energy(0, t_c)
    assert abs(direct - free_energy(x_try, t_c, lam)[0]) < 1e-6
    d = 1e-3
    fd = (explicit_free_energy(x_try + d, t_c)
          - explicit_free_energy(x_try - d, t_c)) / (2 * d)
    assert abs(fd - slope(np.array([x_try]), t_c, lam)[0]) < 1e-4
d = 0.005
fd_curv = 2 * (explicit_free_energy(d, t_s) - explicit_free_energy(0, t_s)) / d**2
assert abs(fd_curv) < 1e-3

# Zero-temperature minimum lies at gap0
xs = np.linspace(0.5 * gap0, 1.5 * gap0, 2001)
assert abs(xs[np.argmin(free_energy(xs, 0, lam))] / gap0 - 1) < 1e-3

# Gaussian smearing: linear part of the eigenvector force vanishes at its width
s_gauss = gaussian_width(lam)
x_small = 1e-3
levels, vectors = np.linalg.eigh(pair_matrices(x_small))
mixing = 2 * vectors[:, 0, :] * vectors[:, 1, :]
force = (0.5 * erfc(levels / s_gauss) * mixing).sum(1).mean()
assert abs(x_small / lam + force) / x_small < 1e-3

# Weak-coupling limits of the two smearing scales
ts_weak = static_temperature(0.2)
assert abs(ts_weak / (np.exp(np.euler_gamma) / np.pi * gap_zero(0.2)) - 1) < 2e-3
gauss_ratio_limit = np.pi * np.exp(-np.euler_gamma / 2)
assert abs(gaussian_width(0.2) / ts_weak / gauss_ratio_limit - 1) < 2e-3

# Ionic scale: limiting law for stiff interblock coupling and gap0 << 1,
# compared at lam = 0.2 rather than at the coupling of the worked example
ion_prefactor = 2 * np.exp(np.euler_gamma - 2)
stiff = ionic_temperature(0.2, 1, 100.0) / (100.0 * gap_zero(0.2)**2)
assert abs(stiff / ion_prefactor - 1) < 0.005
example_prefactor = t_ion / (n * c * gap0**2)

# No ordered solution at T_s: slope positive for every positive displacement
assert np.all(slope(np.linspace(0.01, 3, 300), t_s, lam) > 0)

# At T_c the average of x*f'(x) vanishes although f''(0) is negative
x, p = block_distribution(t_c, t_c, lam, n, c)
rms_x = np.sqrt(p @ x**2)
assert abs(p @ (x * slope(x, t_c, lam))) < 1e-6 * (p @ x**2)
curv_c = curvature(t_c, lam)
assert curv_c < 0


# Explicit many-block system: crossing of the moment ratio <S^4>/<S^2>^2
def moment_ratio(t, doublings):
    grid, q = block_distribution(t, t, lam, n, c, points=101)
    dx = grid[1] - grid[0]
    for _ in range(doublings):
        q = np.convolve(q, q)
        cut = np.argmax(q > 1e-120 * q.max())
        q = q[cut:len(q) - cut]
    total = dx * (np.arange(len(q)) - (len(q) - 1) / 2)
    log_w = np.log(q) + n * c * total**2 / (2 * 2**doublings * t)
    weight = np.exp(log_w - log_w.max())
    weight /= weight.sum()
    return (weight @ total**4) / (weight @ total**2)**2


t_cross = brentq(lambda t: moment_ratio(t, 8) - moment_ratio(t, 6),
                 0.85 * t_c, 1.15 * t_c, xtol=1e-5 * t_c)
assert abs(t_cross / t_c - 1) < 0.03

# Entropy split against directly evaluated entropies of a weakly ordered state
da_ion, da_el = landau_derivatives(t_c, lam, n, c)


def entropies(m):
    grid, q = block_distribution(t_c, t_c, lam, n, c, m=m)
    s_ion = entr(q).sum() + np.log(grid[1] - grid[0])
    occ = expit(-np.sqrt(eps**2 + grid[:, None]**2) / t_c)
    s_el = n * (q @ ((2 * entr(occ) + 2 * entr(1 - occ)) @ w_eps))
    return q @ grid, s_ion, s_el


_, ion_0, el_0 = entropies(0.0)
m_1, ion_1, el_1 = entropies(0.05 * gap0)
assert abs((ion_0 - ion_1) / (0.5 * n * m_1**2 * da_ion) - 1) < 0.02
assert abs((el_0 - el_1) / (0.5 * n * m_1**2 * da_el) - 1) < 0.02
ion_share = da_ion / (da_ion + da_el)
assert ion_share > 0.5


# Quantum ions: static susceptibility from diagonalizing one block
def quantum_criterion(t, ion_mass):
    grid, _ = block_distribution(t, t, lam, n, c, points=161)
    dx = grid[1] - grid[0]
    i = np.arange(grid.size)
    diff = i[:, None] - i[None, :]
    kin = np.where(diff == 0, np.pi**2 / 3,
                   2.0 * (-1.0)**np.abs(diff) / np.where(diff == 0, 1, diff)**2)
    h = kin / dx**2 * (g / W)**2 / (2 * n * ion_mass * W)
    h += np.diag(n * (free_energy(grid, t, lam) + c * grid**2 / 2))
    energy, vec = np.linalg.eigh(h)
    prob = np.exp(-(energy - energy[0]) / t)
    prob /= prob.sum()
    x_mat = vec.T @ (grid[:, None] * vec)
    gap = energy[None, :] - energy[:, None]
    close = np.abs(gap) < 1e-10
    kernel = np.where(close, prob[:, None] / t,
                      (prob[:, None] - prob[None, :]) / np.where(close, 1, gap))
    return n * c * np.sum(x_mat**2 * kernel) - 1


t_quantum = brentq(quantum_criterion, 0.7 * t_c, 1.1 * t_c, args=(mass,))
t_heavy = brentq(quantum_criterion, 0.7 * t_c, 1.1 * t_c, args=(4 * mass,))
assert 0 < 1 - t_quantum / t_c < 0.1
assert 3.2 < (t_c - t_quantum) / (t_c - t_heavy) < 4.8

# Crossover with coherence volume tied to the coupling
scan = []
for lam_i in (0.2, 0.25, 0.3, 0.4, 0.5):
    _, n_i = coherence_cells(lam_i)
    s_i, ion_i = static_temperature(lam_i), ionic_temperature(lam_i, n_i, c)
    c_i = ordering_temperature(lam_i, n_i, c)
    d_ion, d_el = landau_derivatives(c_i, lam_i, n_i, c)
    assert c_i < s_i and c_i < ion_i
    # continuous transition: response to the mean field falls with its size
    response = []
    for m in np.linspace(0.1, 1.5, 12) * gap_zero(lam_i):
        grid, q = block_distribution(c_i, c_i, lam_i, n_i, c, m=m)
        response.append((q @ grid) / m)
    assert response[0] < 1 and np.all(np.diff(response) < 0)
    scan.append((lam_i, n_i, s_i, ion_i, c_i, d_ion / (d_ion + d_el)))
assert scan[0][4] / scan[0][2] > 0.9 and scan[0][5] < 0.5
assert scan[-1][4] / scan[-1][2] < 0.5

# Coupling alone, one cell per block, classical ions. With the mass of the
# worked example, quantum motion removes the order at lam = 0.3.
single = [(v, ordering_temperature(v, 1, c) / static_temperature(v))
          for v in (0.3, 0.4, 0.5)]
assert single[0][1] < single[1][1] < single[2][1]

# Same electrons, doubled interblock stiffness
t_c_stiff = ordering_temperature(lam, n, 2 * c)
assert t_c_stiff > 1.2 * t_c

mha = 1000 * W
print(f"half bandwidth W = {W:.3f} hartree")
print(f"coupling g = {g:.3f} hartree/bohr")
print(f"lambda = {lam:.2f}, interblock number c = {c:.2f}")
print(f"ionic mass = {mass_number:.0f} atomic mass units")
print(f"bare stiffness K = {K:.4f} hartree/bohr^2")
print(f"interblock stiffness J = {J:.5f} hartree/bohr^2")
print(f"zero-temperature gap parameter Delta0 = {gap0*mha:.3f} mHa")
print(f"static distortion u0 = {gap0*W/g:.4f} bohr")
print(f"coherence length = {xi:.3f} cells, block size n = {n}")
print(f"static energy gain per cell = {-free_energy(gap0,0,lam)[0]*mha:.4f} mHa")
print(f"T_s (Fermi smearing) = {t_s*mha:.4f} mHa = {t_s*W*to_kelvin:.0f} K")
print(f"Gaussian smearing width = {s_gauss*mha:.4f} mHa")
print(f"Gaussian width / T_s = {s_gauss/t_s:.3f}")
print(f"weak-coupling limit of that ratio = {gauss_ratio_limit:.3f}")
print(f"T_ion (cold electrons) = {t_ion*mha:.4f} mHa = {t_ion*W*to_kelvin:.0f} K")
print(f"T_c (both) = {t_c*mha:.4f} mHa = {t_c*W*to_kelvin:.0f} K")
print(f"T_c/T_s = {t_c/t_s:.4f}, T_c/T_ion = {t_c/t_ion:.4f}")
print(f"T_ion prefactor: stiff limit {ion_prefactor:.4f}")
print(f"T_ion prefactor: computed at weak coupling, c=100 {stiff:.4f}")
print(f"T_ion prefactor: example {example_prefactor:.4f}")
print(f"many-block crossing (64,256) / T_c = {t_cross/t_c:.4f}")
print(f"curvature f''(0) at T_c = {curv_c*g**2/W:.5f} hartree/bohr^2")
print(f"imaginary frequency at T_c = {np.sqrt(-curv_c*g**2/W/mass)*1000:.4f} i mHa")
print(f"rms displacement at T_c = {rms_x*W/g:.4f} bohr")
print(f"rms displacement / u0 = {rms_x/gap0:.3f}")
print(f"ionic share of ordering entropy = {100*ion_share:.1f} percent")
print(f"electronic share = {100*(1-ion_share):.1f} percent")
print(f"T_c with quantum ions = {t_quantum*mha:.4f} mHa")
print(f"quantum lowering of T_c = {100*(1-t_quantum/t_c):.2f} percent")
print(f"T_c with J doubled = {t_c_stiff*mha:.4f} mHa (T_s unchanged)")
print("scan: lambda, n, T_s, T_ion, T_c (mHa), T_c/T_s, ionic share (%)")
for v, n_i, s_i, ion_i, c_i, share in scan:
    print(f"  {v:.2f} {n_i:5d} {s_i*mha:.4f} {ion_i*mha:.4f} {c_i*mha:.4f}"
          f" {c_i/s_i:.4f} {100*share:.1f}")
print("one cell per block, classical ions: lambda, T_c/T_s")
for v, ratio in single:
    print(f"  {v:.2f} {ratio:.4f}")
print("no test failed")
```

Running it gives:

```
half bandwidth W = 0.040 hartree
coupling g = 0.050 hartree/bohr
lambda = 0.50, interblock number c = 0.50
ionic mass = 100 atomic mass units
bare stiffness K = 0.1250 hartree/bohr^2
interblock stiffness J = 0.03125 hartree/bohr^2
zero-temperature gap parameter Delta0 = 11.029 mHa
static distortion u0 = 0.2206 bohr
coherence length = 0.735 cells, block size n = 1
static energy gain per cell = 0.7463 mHa
T_s (Fermi smearing) = 6.1405 mHa = 1939 K
Gaussian smearing width = 14.4492 mHa
Gaussian width / T_s = 2.353
weak-coupling limit of that ratio = 2.354
T_ion (cold electrons) = 0.9349 mHa = 295 K
T_c (both) = 0.9284 mHa = 293 K
T_c/T_s = 0.1512, T_c/T_ion = 0.9930
T_ion prefactor: stiff limit 0.4821
T_ion prefactor: computed at weak coupling, c=100 0.4831
T_ion prefactor: example 0.6149
many-block crossing (64,256) / T_c = 0.9896
curvature f''(0) at T_c = -0.11805 hartree/bohr^2
imaginary frequency at T_c = 0.8047 i mHa
rms displacement at T_c = 0.1724 bohr
rms displacement / u0 = 0.781
ionic share of ordering entropy = 97.9 percent
electronic share = 2.1 percent
T_c with quantum ions = 0.9088 mHa
quantum lowering of T_c = 2.11 percent
T_c with J doubled = 1.6437 mHa (T_s unchanged)
scan: lambda, n, T_s, T_ion, T_c (mHa), T_c/T_s, ionic share (%)
  0.20  3400 0.3056 7.5587 0.2984 0.9764 2.3
  0.25   169 0.8307 2.7780 0.7090 0.8534 14.5
  0.30    23 1.6180 1.4373 0.9612 0.5941 45.5
  0.40     2 3.7229 0.6700 0.6622 0.1779 96.6
  0.50     1 6.1405 0.9349 0.9284 0.1512 97.9
one cell per block, classical ions: lambda, T_c/T_s
  0.30 0.0386
  0.40 0.0898
  0.50 0.1512
no test failed
```
